# Diverging molecular dynamics trajectories: what rounding does and does not spoil: a program that tests the result

```python
"""Rounding differences in molecular dynamics: trajectories versus averages.

Result under test: two runs that differ only in rounding separate as
delta(t) ~ delta0*exp(lambda*t), with lambda the largest Lyapunov exponent,
yet their equilibrium averages and short-time velocity autocorrelation agree
with each other and with references that need no long trajectory.
Model: N atoms in a periodic cube, pair energy A*(1-r^2/rc^2)^4 for r<rc.
Units inside the program: eV, angstrom, fs; mass in eV fs^2/angstrom^2.
Arrays of positions and velocities have the shape (system, component, atom).
"""
import os
for name in ("OPENBLAS_NUM_THREADS", "OMP_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[name] = "1"
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(12)
N, BOX, HEIGHT, RANGE = 32, 10.0, 2.0, 4.0
MASS_U, DT, ENERGY_PER_ATOM = 20.0, 4.0, 0.25
MASS = MASS_U * const.atomic_mass * 1e10 / const.e
ENERGY = N * ENERGY_PER_ATOM
DOF = 3 * N - 3
R = 4                                   # independent starting states
LEVEL = 0.01                            # separation called "diverged", angstrom
workspace = {}


def pair_geometry(x):
    """Nearest-image vectors in units of the box side, and 1-(r/rc)^2 or 0.

    The vectors live in a reused array, valid until the next call.
    """
    shape = x.shape + (N,)
    if shape not in workspace:
        workspace[shape] = np.empty(shape), np.empty(shape)
    d, image = workspace[shape]
    s = x / BOX
    np.subtract(s[:, :, :, None], s[:, :, None, :], out=d)
    np.rint(d, out=image)
    np.subtract(d, image, out=d)
    w = np.einsum('rkij,rkij->rij', d, d)
    w *= -(BOX / RANGE)**2
    w += 1
    np.maximum(w, 0, out=w)
    return d, w


def pair_force(x):
    """Forces and potential energy of every system."""
    d, w = pair_geometry(x)
    w2 = w * w
    energy = 0.5 * HEIGHT * (np.einsum('rij,rij->r', w2, w2) - N)
    w *= w2
    force = np.einsum('rij,rkij->rki', w, d) * (8 * HEIGHT * BOX / RANGE**2)
    return force, energy


def tangent_force(x, dx):
    """Linear change of the forces for a small displacement dx."""
    d, w = pair_geometry(x)
    delta = dx[:, :, :, None] - dx[:, :, None, :]
    along = np.einsum('rkij,rkij->rij', d, delta)
    w2 = w * w
    side = np.einsum('rij,rkij->rki', w2 * w, delta)
    radial = np.einsum('rij,rkij->rki', w2 * along, d) * BOX**2
    return 8 * HEIGHT / RANGE**2 * side - 48 * HEIGHT / RANGE**4 * radial


def trajectory(x, v, steps, dt=DT, force=pair_force):
    """Velocity Verlet; yields positions, velocities, potential energy."""
    acc = force(x)[0] / MASS
    for _ in range(steps):
        half = v + 0.5 * dt * acc
        x = x + dt * half
        f, u = force(x)
        acc = f / MASS
        v = half + 0.5 * dt * acc
        yield x, v, u


def tangent_run(x, later, dx, dv):
    """Linearized Verlet map along the stored positions x, later[0], ...

    Returns dx scaled to unit size and the logarithms of its true size.
    """
    da = tangent_force(x, dx) / MASS
    total, logs = np.zeros(len(x)), []
    for xn in later:
        dv = dv + 0.5 * DT * da
        dx = dx + DT * dv
        da = tangent_force(xn, dx) / MASS
        dv = dv + 0.5 * DT * da
        size = rms(dx)
        total = total + np.log(size)
        logs.append(total)
        scale = size[:, None, None]
        dx, dv, da = dx / scale, dv / scale, da / scale
    return dx, np.array(logs)


def rms(d):
    return np.sqrt((d * d).sum(-2).mean(-1))


def kinetic(v):
    return 0.5 * MASS * (v * v).sum((-2, -1))


def draw_velocities(kin):
    v = rng.normal(size=(len(kin), 3, N))
    v -= v.mean(-1, keepdims=True)
    return v * np.sqrt(kin / kinetic(v))[:, None, None]


def crossing(sep, level):
    """First time (fs) at which each separation exceeds the level."""
    assert np.all((sep > level).any(0))
    return (np.argmax(sep > level, axis=0) + 1) * DT


# Starting states: a face-centred cubic lattice, melted at fixed energy
basis = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
corners = np.array([[i, j, k] for i in (0, 1) for j in (0, 1) for k in (0, 1)])
lattice = ((corners[:, None] + basis[None]).reshape(-1, 3) * BOX / 2).T[None]
x0 = np.repeat(lattice, R, axis=0)
v0 = draw_velocities(ENERGY - pair_force(x0)[1])
v_crystal = v0[:1]
for x0, v0, _ in trajectory(x0, v0, 1500):
    pass

# Forces and their linearization against finite differences
probe, h = rng.normal(size=x0.shape), 1e-5
fp, up = pair_force(x0 + h * probe)
fm, um = pair_force(x0 - h * probe)
slope = -(pair_force(x0)[0] * probe).sum((1, 2))
assert np.allclose((up - um) / (2 * h), slope, rtol=1e-5, atol=1e-6)
assert np.allclose((fp - fm) / (2 * h), tangent_force(x0, probe),
                   rtol=1e-4, atol=1e-5)

# Two runs in different atom order, until all pairs have been apart for 2 ps
perm = rng.permutation(N)
inverse = np.argsort(perm)
xs = np.concatenate([x0, x0[:, :, perm]])
vs = np.concatenate([v0, v0[:, :, perm]])
path, total_energy, rounding, difference = [], [], [], []
for xs, vs, u in trajectory(xs, vs, 8000):
    dx = xs[R:][:, :, inverse] - xs[:R]
    path.append(xs[:R].copy())
    total_energy.append((u + kinetic(vs))[:R])
    rounding.append(rms(dx))
    difference.append((dx[0], vs[R][:, inverse] - vs[0]))
    if len(path) >= 4000 and rounding[-500].min() > 0.5:
        break
path, rounding = np.array(path), np.array(rounding)
STEPS = len(path)
seed_rounding = np.exp(np.log(np.maximum(rounding[9], 1e-20)).mean())
assert 0 < rounding[9].mean() < 1e-13
assert rounding[-1].min() > 0.5
t_rounding = crossing(rounding, LEVEL)

# The tangent map must carry the real rounding difference as a vector
k1 = int(np.argmax(rounding[:, 0] > 1e-10))
k2 = int(np.argmax(rounding[:, 0] > 1e-5))
dx1, dv1 = difference[k1]
dx2 = difference[k2][0]
unit, logs = tangent_run(path[k1, :1], path[k1+1:k2+1, :1],
                         dx1[None], dv1[None])
predicted = unit[0] * np.exp(logs[-1, 0])
tangent_error = np.linalg.norm(predicted - dx2) / np.linalg.norm(dx2)
growth = rms(dx2) / rms(dx1)
assert growth > 1e4 and tangent_error < 0.02
del difference

# Lyapunov exponent from tangent dynamics
kick = rng.normal(size=x0.shape)
kick -= kick.mean(-1, keepdims=True)
kick /= rms(kick)[:, None, None]
_, logs = tangent_run(x0, path[:4000], kick, np.zeros_like(kick))
lam_each = (logs[-1] - logs[499]) / (3500 * DT)
lam, lam_err = lam_each.mean(), lam_each.std(ddof=1) / np.sqrt(R)
assert lam > 5 * lam_err

# Time bought by better precision: two deliberately displaced starts
SEED_BIG, SEED_SMALL = 1e-5, 1e-12
xk = np.concatenate([x0 + SEED_BIG * kick, x0 + SEED_SMALL * kick])
seeded = []
for k, (xk, _, _) in enumerate(trajectory(xk, np.concatenate([v0, v0]), STEPS)):
    seeded.append(rms(xk.reshape(2, R, 3, N) - path[k]))
    if k % 50 == 0 and np.all(np.max(seeded, axis=0) > LEVEL):
        break
seeded = np.array(seeded)
gain = (crossing(seeded[:, 1], LEVEL) - crossing(seeded[:, 0], LEVEL)).mean()
gain_digit = gain / np.log10(SEED_BIG / SEED_SMALL)
gain_law = np.log(10) / lam
assert abs(gain_digit / gain_law - 1) < 0.25   # finite-time scatter of lambda
t_law = np.log(LEVEL / seed_rounding) / lam
assert abs(t_law / t_rounding.mean() - 1) < 0.35  # seed known to a few e-folds

# Control: harmonic crystal with the same atoms, again in two orders
units = np.eye(3 * N).reshape(3 * N, 3, N)
matrix = tangent_force(np.repeat(lattice, 3 * N, 0), units).reshape(3*N, 3*N)
workspace.clear()
assert np.linalg.eigvalsh(matrix).max() < 1e-9
index = (np.arange(3)[:, None] * N + perm).ravel()
matrix_perm = matrix[np.ix_(index, index)].copy()


def linear_force(m):
    return lambda u: (np.einsum('ij,j->i', m, u.ravel()).reshape(u.shape), 0.0)


rest = np.zeros((1, 3, N))
one = trajectory(rest, v_crystal, STEPS, force=linear_force(matrix))
two = trajectory(rest, v_crystal[:, :, perm], STEPS,
                 force=linear_force(matrix_perm))
harmonic_sep = max(rms(a[0] - b[0][:, :, inverse])[0]
                   for a, b in zip(one, two))
assert harmonic_sep < 1e-11

# Time step: compare the stored run with one of half the step
half_sep, half_energy = [], []
for k, (x, v, u) in enumerate(trajectory(x0, v0, 3000, dt=DT/2), start=1):
    if k % 2 == 0:
        half_sep.append(rms(x - path[k // 2 - 1]))
        half_energy.append(u + kinetic(v))
SHARED = 250                            # first 1 ps: nearly the same path
spread = [np.sqrt(np.array(e[:SHARED]).var(axis=0).mean()) / N
          for e in (total_energy, half_energy)]
step_ratio = spread[0] / spread[1]
assert 3.2 < step_ratio < 4.8
t_step = crossing(np.array(half_sep), LEVEL)
assert t_step.mean() < 0.5 * t_rounding.mean()
del path

# Long production runs of the two orderings after they have separated
PROD, EVERY, NLAG, PARTS = 5000, 5, 21, 4
pot, tot = np.empty((PROD, 2, R)), np.empty((PROD, 2, R))
vel = np.empty((PROD // EVERY, 2, R, 3, N))
for k, (x, v, u) in enumerate(trajectory(xs, vs, PROD), start=1):
    pot[k - 1] = u.reshape(2, R) / N
    tot[k - 1] = (u + kinetic(v)).reshape(2, R) / N
    if k % EVERY == 0:
        vel[k // EVERY - 1, 0] = v[:R]
        vel[k // EVERY - 1, 1] = v[R:][:, :, inverse]
energy_dev = np.abs(tot - ENERGY_PER_ATOM).max()
assert energy_dev < 2e-3
overlap = (vel[:, 0] * vel[:, 1]).mean() / (vel**2).mean()
assert abs(overlap) < 0.03

# Averages; errors from parts much longer than the correlation time
SAMPLES = PARTS * R
u_parts = pot.reshape(PARTS, -1, 2, R).mean(1)
u_parts = u_parts.transpose(1, 0, 2).reshape(2, SAMPLES)
u_mean = u_parts.mean(1)
u_err = u_parts.std(axis=1, ddof=1) / np.sqrt(SAMPLES)
assert abs(u_mean[0] - u_mean[1]) < 5 * np.hypot(*u_err)
u_md = u_parts.mean()
u_md_err = u_parts.std(ddof=1) / np.sqrt(2 * SAMPLES)
temperature = 2 * N * (tot - pot).mean() / DOF * const.e / const.k

# Statistical error law against the observed scatter of block averages
dev = pot.reshape(PROD, 2 * R) - u_md
sigma = dev.std()
auto = [(dev[:-k] * dev[k:]).mean() / sigma**2 for k in range(1, 151)]
tau = DT * (0.5 + sum(auto))
BLOCK = 500
block_scatter = dev.reshape(-1, BLOCK, 2 * R).mean(1).std()
block_law = sigma * np.sqrt(2 * tau / (BLOCK * DT))
assert abs(block_scatter / block_law - 1) < 0.3  # finite number of blocks

# Velocity autocorrelation of the long runs
parts = vel.reshape(PARTS, -1, 2, R, 3, N)
length = parts.shape[1]
raw = np.array([(parts[:, :length-g] * parts[:, g:]).mean((1, 4, 5))
                for g in range(NLAG)])
raw = raw.transpose(0, 2, 1, 3).reshape(NLAG, 2, SAMPLES)
corr = raw / raw[0].mean(-1)[None, :, None]
c_mean = corr.mean(-1)
c_err = corr.std(axis=-1, ddof=1) / np.sqrt(SAMPLES)

# Reference: Monte Carlo on the same energy shell, then short runs only
CHAINS, WARM, SWEEPS, GAP = 64, 100, 200, 50
pos = np.repeat(lattice, CHAINS, axis=0)
u_chain = pair_force(pos)[1]


def energy_change(old, new, i):
    """Energy change of every chain when atom i moves from old to new."""
    d = (np.stack([old, new])[..., None] - pos) / BOX
    d -= np.rint(d)
    r2 = np.einsum('sckn,sckn->scn', d, d) * (BOX / RANGE)**2
    w = np.maximum(1 - r2, 0)
    w *= w
    w *= w
    w[:, :, i] = 0
    before, after = HEIGHT * w.sum(-1)
    return after - before


u_sum, short = np.zeros(CHAINS), []
for sweep in range(1, WARM + SWEEPS + 1):
    for i in range(N):
        old = pos[:, :, i].copy()
        new = old + rng.uniform(-0.6, 0.6, size=old.shape)
        trial = u_chain + energy_change(old, new, i)
        ratio = np.maximum(ENERGY - trial, 0) / (ENERGY - u_chain)
        accept = rng.random(CHAINS) < ratio**(DOF / 2 - 1)
        pos[:, :, i] = np.where(accept[:, None], new, old)
        u_chain = np.where(accept, trial, u_chain)
    if sweep > WARM:
        u_sum += u_chain / N
        if (sweep - WARM) % GAP == 0:
            w0 = draw_velocities(ENERGY - u_chain)
            rows = [(w0 * w0).mean((1, 2))]
            run = trajectory(pos, w0, EVERY * (NLAG - 1))
            for k, (_, v, _) in enumerate(run, start=1):
                if k % EVERY == 0:
                    rows.append((w0 * v).mean((1, 2)))
            short.append(np.array(rows))
assert np.allclose(u_chain, pair_force(pos)[1], atol=1e-8)
u_each = u_sum / SWEEPS
u_mc, u_mc_err = u_each.mean(), u_each.std(ddof=1) / np.sqrt(CHAINS)
assert abs(u_md - u_mc) < 5 * np.hypot(u_md_err, u_mc_err)
short = np.concatenate(short, axis=1)
short /= short[0].mean()
c_ref = short.mean(1)
c_ref_err = short.std(axis=1, ddof=1) / np.sqrt(short.shape[1])
pair_err = np.hypot(c_err[:, 0], c_err[:, 1]).max()
ref_err = np.hypot(pair_err / 2, c_ref_err.max())
gap_runs = np.abs(c_mean[:, 0] - c_mean[:, 1]).max()
gap_ref = np.abs(c_mean.mean(1) - c_ref).max()
assert max(pair_err, ref_err) < 0.02
assert gap_runs < 6 * pair_err and gap_ref < 6 * ref_err

# Report
au_time_fs = const.physical_constants['atomic unit of time'][0] * 1e15
print(f"atoms {N}; box side {BOX:.1f} angstrom; mass {MASS_U:.1f} u")
print(f"pair height {HEIGHT:.1f} eV; pair range {RANGE:.1f} angstrom")
print(f"total energy {ENERGY_PER_ATOM:.3f} eV/atom; time step {DT:.1f} fs")
print(f"starting states {R}; mean temperature {temperature:.0f} K")
print(f"rounding separation after {10*DT:.0f} fs: {seed_rounding:.2e} angstrom")
for t_ps in (2, 4, 6, 8, 12, 16):
    row = rounding[int(t_ps * 1000 / DT) - 1]
    print(f"separation (geometric mean) at {t_ps} ps: "
          f"{np.exp(np.log(row).mean()):.2e} angstrom")
print(f"Lyapunov exponent: {lam*1e3:.3f} +- {lam_err*1e3:.3f} per ps")
print(f"Lyapunov exponent: {lam*au_time_fs:.3e} atomic units")
print(f"separation level called diverged: {LEVEL:.2f} angstrom")
print(f"time to that level, rounding, observed: {t_rounding.mean()/1e3:.2f} ps")
print(f"  earliest and latest state: {t_rounding.min()/1e3:.2f}, "
      f"{t_rounding.max()/1e3:.2f} ps")
print(f"time to that level, logarithmic estimate: {t_law/1e3:.2f} ps")
print(f"chosen seeds: {SEED_BIG:.0e} and {SEED_SMALL:.0e} angstrom")
print(f"time gained per decimal digit, observed: {gain_digit/1e3:.3f} ps")
print(f"time gained per decimal digit, ln(10)/lambda: {gain_law/1e3:.3f} ps")
print(f"tangent test: growth factor {growth:.2e} in {(k2-k1)*DT/1e3:.2f} ps")
print(f"tangent test: relative vector error {tangent_error:.1e}")
print(f"harmonic control, largest separation in {STEPS*DT/1e3:.1f} ps: "
      f"{harmonic_sep:.1e} angstrom")
print(f"energy fluctuation in first {SHARED*DT/1e3:.0f} ps, "
      f"step {DT:.0f} fs: {spread[0]:.2e} eV/atom")
print(f"the same, step {DT/2:.0f} fs: {spread[1]:.2e} eV/atom")
print(f"ratio of energy fluctuations: {step_ratio:.2f}")
print(f"time to diverge, step {DT:.0f} against {DT/2:.0f} fs: "
      f"{t_step.mean()/1e3:.2f} ps")
print(f"production length per run: {PROD*DT/1e3:.0f} ps")
print(f"largest energy deviation in production: {energy_dev:.1e} eV/atom")
print(f"equal-time velocity overlap of the two orders: {overlap:.4f}")
for name, m, e in (("order 1", u_mean[0], u_err[0]),
                   ("order 2", u_mean[1], u_err[1]),
                   ("both orders", u_md, u_md_err),
                   ("Monte Carlo", u_mc, u_mc_err)):
    print(f"potential energy, {name}: {m:.5f} +- {e:.5f} eV/atom")
print(f"potential energy fluctuation sigma: {sigma:.5f} eV/atom")
print(f"its correlation time tau: {tau/1e3:.4f} ps")
print(f"scatter of {BLOCK*DT/1e3:.0f} ps averages, observed: "
      f"{block_scatter:.5f} eV/atom")
print(f"scatter from sigma*sqrt(2 tau/T): {block_law:.5f} eV/atom")
print("velocity autocorrelation: lag, order 1, order 2, short-run reference")
for g in (0, 2, 5, 10, 15, 20):
    print(f"  {g*EVERY*DT:.0f} fs: {c_mean[g,0]:.4f} {c_mean[g,1]:.4f} "
          f"{c_ref[g]:.4f}")
print(f"largest gap between orders: {gap_runs:.4f} (error {pair_err:.4f})")
print(f"largest gap to reference: {gap_ref:.4f} (error {ref_err:.4f})")
print(f"short runs in the reference: {short.shape[1]}")
print("ALL CHECKS PASSED")
```

Printed output:

```
atoms 32; box side 10.0 angstrom; mass 20.0 u
pair height 2.0 eV; pair range 4.0 angstrom
total energy 0.250 eV/atom; time step 4.0 fs
starting states 4; mean temperature 742 K
rounding separation after 40 fs: 2.25e-17 angstrom
separation (geometric mean) at 2 ps: 1.38e-10 angstrom
separation (geometric mean) at 4 ps: 2.68e-05 angstrom
separation (geometric mean) at 6 ps: 1.75e+00 angstrom
separation (geometric mean) at 8 ps: 6.80e+00 angstrom
separation (geometric mean) at 12 ps: 1.10e+01 angstrom
separation (geometric mean) at 16 ps: 1.42e+01 angstrom
Lyapunov exponent: 6.206 +- 0.039 per ps
Lyapunov exponent: 1.501e-04 atomic units
separation level called diverged: 0.01 angstrom
time to that level, rounding, observed: 4.97 ps
  earliest and latest state: 4.84, 5.13 ps
time to that level, logarithmic estimate: 5.44 ps
chosen seeds: 1e-05 and 1e-12 angstrom
time gained per decimal digit, observed: 0.374 ps
time gained per decimal digit, ln(10)/lambda: 0.371 ps
tangent test: growth factor 9.93e+04 in 1.96 ps
tangent test: relative vector error 3.5e-05
harmonic control, largest separation in 16.0 ps: 7.7e-14 angstrom
energy fluctuation in first 1 ps, step 4 fs: 2.14e-05 eV/atom
the same, step 2 fs: 5.39e-06 eV/atom
ratio of energy fluctuations: 3.98
time to diverge, step 4 against 2 fs: 0.67 ps
production length per run: 20 ps
largest energy deviation in production: 2.8e-04 eV/atom
equal-time velocity overlap of the two orders: -0.0030
potential energy, order 1: 0.15747 +- 0.00022 eV/atom
potential energy, order 2: 0.15717 +- 0.00026 eV/atom
potential energy, both orders: 0.15732 +- 0.00017 eV/atom
potential energy, Monte Carlo: 0.15741 +- 0.00025 eV/atom
potential energy fluctuation sigma: 0.00937 eV/atom
its correlation time tau: 0.0318 ps
scatter of 2 ps averages, observed: 0.00170 eV/atom
scatter from sigma*sqrt(2 tau/T): 0.00167 eV/atom
velocity autocorrelation: lag, order 1, order 2, short-run reference
  0 fs: 1.0000 1.0000 1.0000
  40 fs: 0.7529 0.7553 0.7520
  100 fs: 0.0492 0.0558 0.0532
  200 fs: -0.0248 -0.0242 -0.0271
  300 fs: 0.0579 0.0557 0.0628
  400 fs: -0.0281 -0.0291 -0.0180
largest gap between orders: 0.0066 (error 0.0103)
largest gap to reference: 0.0106 (error 0.0091)
short runs in the reference: 256
ALL CHECKS PASSED
```
